**1. A weak coupling that wins**

Two dye-like molecules sit 5 nm apart in a medium of refractive index 1.4. One of them, the donor, is excited and would by itself stay excited for 4 ns on average. The coupling that can pass its excitation to the other, the acceptor, is 0.18 meV, while the combined width of the two spectra is 141 meV, nearly 800 times larger. Yet 73 % of the excitations reach the acceptor. At 8 nm the fraction is only 14 %.

Both facts follow from a rate that contains measurable properties of the separate molecules. Let τ be the lifetime of the excited donor without the acceptor, and Φ its emission quantum yield, the fraction of excitations that end in a photon. Let F(ω) be the spectrum of emitted photons per unit angular frequency, with ∫F dω = 1, and σ(ω) the acceptor's absorption cross-section averaged over its orientation. The result to be derived is

w = (1/τ)(R₀/R)⁶,

R₀⁶ = [9c⁴κ²Φ/(8πn⁴)] ∫ F(ω)σ(ω)ω⁻⁴ dω,

where R is the distance, n the refractive index and κ a number fixed by the orientations. Gaussian units are used.

**2. The coupling in vacuum**

Let the donor have charges qᵢ at positions xᵢ from its centre, and the acceptor charges Qⱼ at yⱼ from its own centre. The vector **R** = R**r** joins the centres, with **r** a unit vector. The Coulomb energy is the sum of qᵢQⱼ/|**R** + **y**ⱼ − **x**ᵢ|. If R is large compared with the molecules, we expand in **y** − **x** to second order:

1/|**R** + **y** − **x**| ≈ 1/R + (y−x)ₐ ∂ₐ(1/R) + ½(y−x)ₐ(y−x)ᵦ ∂ₐ∂ᵦ(1/R).

Repeated indices are summed. A term without **x** is multiplied by the total donor charge, and a term without **y** by the total acceptor charge. For a transition these totals are zero, because the initial and final electronic states of each molecule are orthogonal. The terms with one **x** and one **y** remain, and the two equal cross terms cancel the factor ½:

V = −μ_D,ₐ μ_A,ᵦ ∂ₐ∂ᵦ(1/R), with ∂ₐ∂ᵦ(1/R) = (3rₐrᵦ − δₐᵦ)/R³.

Here μ_D and μ_A are transition dipoles, taken real, with fixed directions **d** and **a**. Molecular vibrations may change their magnitudes but not these directions. Therefore

V = κμ_Dμ_A/R³, κ = **d**·**a** − 3(**d**·**r**)(**a**·**r**).

The electron clouds are assumed not to overlap, so electron exchange between the molecules is left out.

**3. The coupling in a medium**

Let the medium be transparent with dielectric constant ε = n² at the transition frequency. It has two effects. It screens the field of a dipole by 1/ε, and it makes the field at a molecule differ from the average field around it. We write the local field as f times the average field.

We assume that the same f also describes the molecule as a source. The simplest model, an empty spherical cavity of radius b with the molecule at its centre, shows this explicitly.

For a source dipole p the potential is p cosθ/r² + Ar cosθ inside and B cosθ/r² outside, r being here the distance from the centre. Continuity of the potential and of the normal displacement at r = b gives

p/b² + Ab = B/b², 2p/b³ − A = 2εB/b³.

The first equation gives A = (B − p)/b³. Inserted in the second, it gives 3p − B = 2εB, so B = 3p/(2ε+1). A dipole fp placed directly in the medium would give B = fp/ε. Hence f = 3ε/(2ε+1).

For a receiver in an average field E, the potential is −Gr cosθ inside and −Er cosθ + C cosθ/r² outside. The same two conditions give

C = (E − G)b³, G = ε(E + 2C/b³) = ε(3E − 2G).

Thus G = 3εE/(2ε+1), the same factor. At n = 1.4 it is 1.195.

With R much larger than the cavities, the source contributes f_D, the receiver f_A and the screening 1/n²:

V = κf_Df_Aμ_Dμ_A/(n²R³).

The derivation below needs no particular value of f. It needs the same f_D in coupling and emission, and the same f_A in coupling and absorption.

**4. The golden rule**

The excited donor starts in a vibrational state u with thermal probability p_u, and the acceptor in a vibrational state a of its electronic ground state with probability p_a. The donor ends in state v of its ground state, the acceptor in state b of its excited state. The donor gives up energy ħω_uv and the acceptor takes up ħω_ab.

Using thermal p_u requires that the donor's vibrations relax before transfer. We also assume that the molecules share no vibrational modes, so that probabilities and matrix elements factor. If the coupling is small compared with the spectral widths, the golden rule gives

w = (2π/ħ) Σ p_u p_a |V_uv,ab|² δ(ħω_uv − ħω_ab).

Two identities separate the molecules: δ(ħx) = δ(x)/ħ, and

δ(ω_uv − ω_ab) = ∫ δ(ω − ω_uv) δ(ω − ω_ab) dω.

Define the dipole strength densities

S_D(ω) = Σ p_u|μ_uv|² δ(ω − ω_uv),
S_A(ω) = Σ p_a|μ_ab|² δ(ω − ω_ab).

Then

w = [2πκ²f_D²f_A²/(ħ²n⁴R⁶)] ∫ S_D(ω)S_A(ω) dω. (1)

The integral expresses energy conservation: a quantum lost by the donor must fit a transition of the acceptor. No photon appears in the final state. The remaining task is to replace S_D and S_A by spectra.

**5. The donor's emission**

Consider one light mode in a box of volume Ω filled with the medium. Let 𝓔 be the field amplitude in the operator, so that the matrix element for absorbing one of N photons is proportional to 𝓔√N, and for emitting one to 𝓔√(N+1). The mean squared field is then 𝓔²(2N+1). The electric energy is half of the mode energy:

n²𝓔²(2N+1)Ω/(8π) = ½ħω(N+½), so 𝓔² = 2πħω/(n²Ω).

This uses the energy density of a medium whose index does not vary with frequency; n is taken constant over the spectra.

With k = nω/c, the number of modes per unit ω, including two polarizations, is

2 · Ωk²/(2π²) · dk/dω = n³ω²Ω/(π²c³).

Averaging over mode directions and polarizations replaces the squared projection of **d** on the field by 1/3. For one transition with N = 0 initially, the golden rule gives

(2π/ħ²) · (f_D²μ²/3) · [2πħω/(n²Ω)] · [n³ω²Ω/(π²c³)] = 4nf_D²ω³μ²/(3ħc³).

The total photon rate of an excited donor is Φ/τ, and its distribution over frequency is F. Summing over transitions,

ΦF(ω)/τ = 4nf_D²ω³S_D(ω)/(3ħc³). (2)

Two powers of ω come from the number of modes and one from the squared field per photon.

**6. The acceptor's absorption**

Now let one mode contain N photons. Averaged over acceptor orientation, the absorption rate is

(2π/ħ²) · (f_A²S_A/3) · N · 2πħω/(n²Ω).

The photons move at speed c/n, so their flux is Nc/(nΩ). The cross-section is the rate divided by the flux:

σ(ω) = 4π²ωf_A²S_A(ω)/(3ħcn). (3)

**7. Elimination of the dipoles**

Equations (2) and (3) give

f_D²S_D = 3ħc³ΦF/(4nτω³), f_A²S_A = 3ħcnσ/(4π²ω).

In the product, n in the numerator cancels n in the denominator:

f_D²f_A²S_DS_A = 9ħ²c⁴ΦFσ/(16π²τω⁴).

Insert this in (1). The factors ħ² cancel, and 2π · 9/(16π²) = 9/(8π):

w = [9c⁴κ²Φ/(8πn⁴τR⁶)] ∫ F(ω)σ(ω)ω⁻⁴ dω. (4)

The weight ω⁻⁴ removes what belongs to light and not to the near field. Emission carries ω³ and absorption carries ω, whereas the coupling between the molecules has no such factors. If both spectra are shifted to lower frequency with their shapes and heights unchanged and the radiative rate Φ/τ held fixed, they therefore imply larger dipoles and faster transfer.

The local-field factors have disappeared because the measured spectra already contain them. What remains is n⁻⁴, the square of the screening 1/n². It describes the dependence on n at fixed F, σ, Φ and τ. When a solvent is changed, these quantities can change as well, so n⁻⁴ is not the whole solvent effect.

**8. The Förster radius**

Equation (4) has the form w = (1/τ)(R₀/R)⁶ if we define

R₀⁶ = [9c⁴κ²Φ/(8πn⁴)] ∫ F(ω)σ(ω)ω⁻⁴ dω. (5)

The dimensions agree: Fσ dω is an area and c⁴/ω⁴ is a length to the fourth power.

At R = R₀ the transfer rate equals 1/τ, the rate of all other donor decay together. The transfer efficiency is the fraction of excitations that take the transfer channel:

E = w/(w + 1/τ) = 1/[1 + (R/R₀)⁶].

It is 1/2 at R₀. For R well below R₀ it approaches 1, and for R well above R₀ it falls as (R₀/R)⁶. The donor lifetime with the acceptor present is 1/(w + 1/τ) = τ(1 − E).

The rate contains the ratio Φ/τ, which is the donor's radiative rate. Suppose an additional non-radiative decay channel shortens τ but leaves the radiative rate and the spectra unchanged. Then Φ falls in proportion to τ and w stays the same. R₀ nevertheless decreases, because transfer now competes with faster decay.

Spectra are often recorded against vacuum wavelength λ = 2πc/ω. With F dω = F_λ dλ, taken as positive intervals, and ω⁻⁴ = λ⁴/(16π⁴c⁴), equation (5) becomes

R₀⁶ = [9κ²Φ/(128π⁵n⁴)] ∫ F_λσλ⁴ dλ.

**9. The example worked out**

The molecules of the opening are models with round parameters. Donor emission and acceptor absorption are Gaussians in photon energy, centred at 2.30 eV and 2.40 eV, each with standard deviation s = 0.10 eV. The peak cross-section is σ₀ = 3.00×10⁻¹⁶ cm², and Φ = 0.80, τ = 4.00 ns, n = 1.40, κ² = 2/3.

First take the overlap without the frequency weight. The product of two equal-width Gaussians whose centres differ by Δ is a Gaussian about the midpoint, multiplied by exp(−Δ²/4s²). Its integral gives

∫Fσ dω = (σ₀/√2) exp(−Δ²/4s²)
= 3.00×10⁻¹⁶ × 0.7071 × 0.7788 cm²
= 1.652×10⁻¹⁶ cm².

With the weight, numerical integration gives

∫Fσω⁻⁴ dω = 1.026×10⁻⁷⁸ cm² s⁴.

The ratio of the two integrals corresponds to an effective photon energy of 2.345 eV. It lies slightly below the midpoint, 2.35 eV, because ω⁻⁴ favours the low-energy side of a symmetric product.

The prefactor in (5) is

9 × (2/3) × 0.80 × c⁴/(8π × 1.40⁴) = 0.04972 c⁴ = 4.016×10⁴⁰ cm⁴ s⁻⁴.

Hence

R₀⁶ = 4.016×10⁴⁰ × 1.026×10⁻⁷⁸ cm⁶ = 4.12×10⁻³⁸ cm⁶,

R₀ = 5.88×10⁻⁷ cm = 5.88 nm.

At 5 nm, (R₀/R)⁶ = 2.637. Therefore

w = 2.637/(4.00 ns) = 6.59×10⁸ s⁻¹,

E = 2.637/3.637 = 0.725.

The donor lifetime falls from 4.00 ns to 1.10 ns. At 4 nm the efficiency is 0.910, and at 8 nm it is 0.136. Doubling the distance divides the rate by 2⁶ = 64, which explains the steep fall near R₀.

The opening comparison can now be understood. From (2) and (3), the effective dipoles fμ are 8.50 debye for the donor and 10.27 debye for the acceptor. With 1 debye²/nm³ = 0.624 meV, the coupling at 5 nm for κ² = 2/3 is

V = 0.8165 × 8.50 × 10.27/(1.96 × 125) debye²/nm³ = 0.182 meV.

The frequency V/ħ is about 2.8×10¹¹ s⁻¹. The golden rule reduces it by roughly V divided by the spectral width W, here about 1/780, so V²/(ħW) is about 3.5×10⁸ s⁻¹. The detailed overlap supplies the remaining factor of about 2. The coupling is indeed weak, but it needs to compete only with nanosecond decay, not with the spectral width.

**10. Orientation**

Choose the z axis along **r**. Then κ = **d**·M**a**, where M is diagonal with elements 1, 1 and −2. For independent isotropic directions the average of dᵢdⱼ is δᵢⱼ/3, and likewise for **a**. Hence

⟨κ²⟩ = (1² + 1² + 2²)/9 = 2/3.

This value belongs in the rate when both molecules sample all orientations rapidly compared with the decay of the excited donor. For fixed directions κ² lies between 0 and 4. The upper limit occurs when both dipoles lie along **r**; in the example it raises R₀ to 7.92 nm, a factor 6^(1/6).

If the orientations are random but frozen, each pair has its own rate. Keep R₀ defined with κ² = 2/3. A pair with a given κ² then has

E(κ²) = κ²/[κ² + (2/3)(R/R₀)⁶].

As a function of κ² this curve bends downwards: y/(y+g) has second derivative −2g/(y+g)³, which is negative for g > 0. The average efficiency is therefore below the efficiency at the average κ². At R = R₀ the frozen average is 0.379 instead of 0.500. Pairs with small κ² transfer little, and pairs with large κ² cannot make up for it because their efficiency cannot exceed 1.

**11. Where the formula stops**

Large distance. The coupling used the static dipole field. A dipole **p** oscillating as e^(−iωt) in the medium has, in Lorenz gauge, the vector potential **A** = −i(ω/c)**p**g, with g = e^(ikR)/R and k = nω/c. The gauge condition gives the scalar potential c∇·**A**/(iωn²). The electric field is therefore

**E** = (1/n²)[∇(**p**·∇g) + k²**p**g].

Let x = kR. With primes for d/dR, g′ = (ix − 1)e^(ix)/R² and g″ = (2 − 2ix − x²)e^(ix)/R³. The bracket equals (g″ + k²g)**p** for a dipole along **r** and (g′/R + k²g)**p** for one across it, with k²g = x²e^(ix)/R³. Apart from the common phase e^(ix), a dipole along **r** gives a field proportional to 2(1 − ix)/R³, and a dipole across **r** one proportional to (−1 + ix + x²)/R³. The squared magnitudes, without R⁻⁶, are 4(1 + x²) and 1 − x² + x⁴. The isotropic average contains the first once and the second twice. Dividing their sum by its value 6 at x = 0 gives the correction factor for the rate:

1 + x²/3 + x⁴/3.

In the example x = 0.098 at R₀, and the factor is 1.003. The static field is adequate there.

The opposite limit checks the prefactor. For x ≫ 1, multiply the integrand of (4) by x⁴/3 = n⁴ω⁴R⁴/(3c⁴) and set κ² = 2/3. All powers of n, c and ω cancel:

w → (Φ/τ) ∫ F(ω)σ(ω) dω/(4πR²).

This is the donor's photon rate, spread over a sphere of radius R, times the acceptor's cross-section: ordinary emission followed by absorption.

Small distance. When R is comparable with the size of the molecules, the expansion in section 2 fails, and the full transition charge distributions are needed. If the electron clouds overlap, exchange contributes as well.

Strong coupling. The golden rule requires V to be small compared with the spectral width. The accompanying program checks this by solving the Schrödinger equation for a donor state coupled to many donor-acceptor final states. With a ratio of coupling to bandwidth of 0.06, the decay rate found in this way is 0.010039 in model units, against 0.010035 from (4). Corrections beyond the golden rule are of the order of the squared ratio, a few tenths of a per cent, so this closeness is particular to the example; the program asserts agreement within 2 %. With a ratio of 3.0, the donor population falls and then returns to 0.68. The excitation moves back and forth, and a single transfer rate no longer describes it.

Slow relaxation or shared vibrations. If transfer occurs before the donor's vibrations have relaxed, the steady emission spectrum F is not the spectrum of the donor that transfers. If the molecules share vibrational modes, the sums in section 4 do not factor. In either case the overlap of two separately measured spectra need not give the rate.

Computed values

The Python program itself is not reproduced here. It printed:

```
MODEL TESTS (hbar = c = 1)
cavity local-field factor at n = 1.4: 1.1951
emission, mode sum / formula: 1.00333
absorption, pulse / formula: 0.99994
isotropic average of kappa^2: 0.666667
exact decay rate, model units: 0.010039
Foerster rate, model units: 0.010035
weak case, coupling / bandwidth: 0.0603
strong case, coupling / bandwidth: 3.014
strong case, donor population rebound: 0.676
WORKED EXAMPLE: INPUTS
donor emission centre: 2.30 eV
acceptor absorption centre: 2.40 eV
standard deviation of each spectrum: 0.10 eV
peak cross-section: 3.00e-16 cm^2
quantum yield: 0.80
donor lifetime: 4.00 ns
refractive index: 1.40
kappa^2: 0.6667
WORKED EXAMPLE: RESULTS
integral F sigma dw: 1.6521e-16 cm^2
integral F sigma w^-4 dw: 1.0261e-78 cm^2 s^4
effective overlap photon energy: 2.3447 eV
R0^6: 4.1205e-38 cm^6
R0: 5.8770e-07 cm = 5.877 nm
R0 from wavelength form: 5.877 nm
R0 for kappa^2 = 4: 7.922 nm
R = 4.000 nm: rate 2.5149e+09 1/s, efficiency 0.9096
R = 5.000 nm: rate 6.5928e+08 1/s, efficiency 0.7251
R = 5.877 nm: rate 2.5000e+08 1/s, efficiency 0.5000
R = 8.000 nm: rate 3.9296e+07 1/s, efficiency 0.1358
donor lifetime at 5 nm: 1.100 ns
donor effective dipole f*mu: 8.50 debye
acceptor effective dipole f*mu: 10.27 debye
rms coupling at 5 nm: 0.1816 meV
combined spectral width: 141.4 meV
n w R0 / c: 0.0978
retardation factor at R0: 1.00322
frozen-orientation efficiency at R0: 0.3790
all assertions hold
```
